# Why pH cancels on the RHE scale but interfacial fields do not: a numerical check

```python
# RESULT UNDER TEST
# At fixed potential versus the reversible hydrogen electrode (RHE), a reaction that
# consumes N_H protons and draws N_e electrons from the circuit obeys
#     d(Delta G)/d(pH) = kT ln10 (N_H - N_e).
# Equal counts: pH cancels. An adsorbate with normal dipole mu (positive end toward the
# solution) draws the extra electrons delta = -mu*C/eps, with C = d(sigma)/dU, and its
# energy shifts by -mu*E, where E = sigma/eps is the field in the compact layer.
# sigma: metal charge per area; eps: compact-layer permittivity; pzc: potential of zero
# charge versus the standard hydrogen electrode (SHE).
# Internal units: eV, V, nm, elementary charge e. Example parameters are rough values
# in the regime of oxygen reduction on gold.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

LN10 = np.log(10.0)
K_B = const.k / const.e                          # eV/K
EPS0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
CHARGE_UNIT = const.e * 1e14 * 1e6 * 1.0         # e/nm^2 -> uC/cm^2
TEMPERATURE = 298.15
KT = K_B * TEMPERATURE
NERNST = KT * LN10                               # eV per pH unit

U_RHE = 0.6
PZC = 0.5
WIDTH = 0.3
EPS_REL_COMPACT = 6.0
EPS_REL_WATER = 78.0
SALT_MOLAR = 0.1
MU_O2 = -0.05
MU_OOH = -0.01
ALPHA_VOLUME = 0.003                             # nm^3
COVERAGE = 1.0                                   # nm^-2
WATER_DIPOLE = 0.04                              # e nm
PH_LOW, PH_HIGH = 1.0, 13.0
EPS_C = EPS_REL_COMPACT * EPS0
EPS_W = EPS_REL_WATER * EPS0
IONS = SALT_MOLAR * 1e3 * const.N_A * 1e-27      # nm^-3


# ---------- Hydrogen scale from chemical equilibrium ----------
# Arbitrary standard chemical potentials (eV): cancellation must not depend on them.
standard = {"H+": -3.1, "H2": -1.7, "O2": -2.3, "site": 0.4, "O2*": -1.6,
            "OOH*": -2.9, "O2-": -4.2, "H2O": -5.3, "X": -0.8}
PKW = 14.0
standard["OH-"] = standard["H2O"] - standard["H+"] + PKW * NERNST


def chemical_potential(species, ph, u_abs):
    if species == "e-":
        return -u_abs
    value = standard[species]
    if species == "H+":
        value -= NERNST * ph
    if species == "OH-":
        value += NERNST * (ph - PKW)
    return value


def reaction_energy(reaction, ph, u_abs):
    return sum(nu * chemical_potential(s, ph, u_abs) for s, nu in reaction.items())


def hydrogen_electrode(ph):
    hydrogen = {"H+": -2, "e-": -2, "H2": 1}
    return brentq(lambda u: reaction_energy(hydrogen, ph, u), -50, 50, xtol=1e-13)


def energy_at_rhe(reaction, ph):
    return reaction_energy(reaction, ph, U_RHE + hydrogen_electrode(ph))


measured_scale_slope = (hydrogen_electrode(PH_LOW) - hydrogen_electrode(PH_HIGH)) / (
    PH_HIGH - PH_LOW)
assert abs(measured_scale_slope - NERNST) < 1e-10
acid_step = {"O2*": -1, "H+": -1, "e-": -1, "OOH*": 1}
alkaline_step = {"O2*": -1, "H2O": -1, "e-": -1, "OOH*": 1, "OH-": 1}
electron_step = {"O2": -1, "e-": -1, "O2-": 1}
uneven_step = {"H+": -2, "e-": -1, "X": 1}
slopes = []
for reaction, protons, electrons in ((acid_step, 1, 1), (alkaline_step, 1, 1),
                                     (electron_step, 0, 1), (uneven_step, 2, 1)):
    slope = (energy_at_rhe(reaction, PH_HIGH) - energy_at_rhe(reaction, PH_LOW)) / (
        PH_HIGH - PH_LOW)
    assert abs(slope - NERNST * (protons - electrons)) < 1e-10
    slopes.append(slope)
for ph in (PH_LOW, PH_HIGH):
    assert abs(energy_at_rhe(acid_step, ph) - energy_at_rhe(alkaline_step, ph)) < 1e-10
    che = standard["OOH*"] - standard["O2*"] - 0.5 * standard["H2"] + U_RHE
    assert abs(energy_at_rhe(acid_step, ph) - che) < 1e-10


# ---------- Closed formulas for the double layer ----------
def she_potential(ph, kt=KT):
    return U_RHE - kt * LN10 * ph


def diffuse_drop(sigma, kt=KT):
    return 2 * kt * np.arcsinh(sigma / np.sqrt(8 * EPS_W * kt * IONS))


def metal_charge(drop, kt=KT, width=WIDTH):
    return brentq(lambda s: s * width / EPS_C + diffuse_drop(s, kt) - drop,
                  -20, 20, xtol=1e-14)


def capacitance(sigma):
    diffuse = np.sqrt(2 * EPS_W * IONS / KT) * np.cosh(diffuse_drop(sigma) / (2 * KT))
    return 1 / (WIDTH / EPS_C + 1 / diffuse)


def compact_field(ph, kt=KT, width=WIDTH, pzc=PZC, drift=0.0):
    drop = she_potential(ph, kt) - pzc - drift * (ph - PH_LOW)
    return metal_charge(drop, kt, width) / EPS_C


def ph_shift(dipole, **options):
    return -dipole * (compact_field(PH_HIGH, **options) - compact_field(PH_LOW, **options))


# ---------- Independent numerical Poisson-Boltzmann solution ----------
def solve_double_layer(drop, density, dipole):
    """Grand potential and metal charge per area with explicit dipole charge sheets."""
    t = np.linspace(0, 1, 1501)[1:]
    z = np.concatenate((np.linspace(0, WIDTH, 61), WIDTH + 12 * (0.05 * t + 0.95 * t**2)))
    h = np.diff(z)
    stiffness = np.where(np.arange(h.size) < 60, EPS_C, EPS_W) / h
    weight = np.zeros(z.size)
    weight[60:-1] += h[60:] / 2
    weight[61:] += h[60:] / 2
    fixed = np.zeros(z.size)
    sheet = density * dipole / (z[40] - z[20])
    fixed[20], fixed[40] = -sheet, sheet
    phi = np.zeros(z.size)
    phi[0] = drop
    for _ in range(40):
        flux = stiffness * np.diff(phi)
        residual = (flux[:-1] - flux[1:] + 2 * IONS * weight[1:-1] * np.sinh(phi[1:-1] / KT)
                    - fixed[1:-1])
        band = np.zeros((3, z.size - 2))
        band[0, 1:] = -stiffness[1:-1]
        band[2, :-1] = -stiffness[1:-1]
        band[1] = (stiffness[:-1] + stiffness[1:]
                   + 2 * IONS / KT * weight[1:-1] * np.cosh(phi[1:-1] / KT))
        step = solve_banded((1, 1), band, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-13:
            break
    assert np.max(np.abs(step)) < 1e-9
    functional = (0.5 * np.sum(stiffness * np.diff(phi)**2)
                  + np.sum(2 * IONS * KT * weight * (np.cosh(phi / KT) - 1))
                  - np.sum(fixed * phi))
    return -functional, stiffness[0] * (phi[0] - phi[1])


def numerical_response(ph, dipole):
    """Energy shift per adsorbate and electrons drawn per adsorbate, low coverage."""
    drop, small = she_potential(ph) - PZC, 0.01
    omega_p, sigma_p = solve_double_layer(drop, small, dipole)
    omega_m, sigma_m = solve_double_layer(drop, -small, dipole)
    return (omega_p - omega_m) / (2 * small), -(sigma_p - sigma_m) / (2 * small)


worst = 0.0
for ph in (PH_LOW, 7.0, PH_HIGH):
    sigma = metal_charge(she_potential(ph) - PZC)
    numeric_sigma = solve_double_layer(she_potential(ph) - PZC, 0.0, MU_O2)[1]
    energy, electrons = numerical_response(ph, MU_O2)
    errors = (numeric_sigma / sigma - 1, energy / (-MU_O2 * sigma / EPS_C) - 1,
              electrons / (-MU_O2 * capacitance(sigma) / EPS_C) - 1)
    worst = max(worst, *np.abs(errors))
    assert max(np.abs(errors)) < 1e-3            # finite grid and finite density step
    slope = (numerical_response(ph + 0.05, MU_O2)[0]
             - numerical_response(ph - 0.05, MU_O2)[0]) / 0.1
    assert abs(slope / (-electrons * NERNST) - 1) < 2e-3   # finite pH step as well

pzc_move = -COVERAGE * MU_O2 / EPS_C
assert abs(solve_double_layer(pzc_move, COVERAGE, MU_O2)[1]) < 1e-8


# ---------- One isolated dipole between conductors, by image charges ----------
def plate_charge(height):
    """Charge induced on the plate at 0 by a unit charge; the other plate is at 1."""
    nodes, weights = np.polynomial.legendre.leggauss(300)
    r, w = 4 * (nodes + 1), 4 * weights
    images = height + 2.0 * np.arange(-2000, 2001)
    density = np.sum(images / (r[:, None]**2 + images**2)**1.5, axis=1)
    return -np.sum(w * r * density)


induced = plate_charge(0.6) - plate_charge(0.35)
assert abs(induced - 0.25) < 1e-4                # truncated image series

# ---------- Field expansion of a quantum ground state (Hartree units) ----------
x = np.linspace(-12, 12, 301)
dx = x[1] - x[0]
well = -1.2 * np.exp(-x**2 / 2) - 0.6 * np.exp(-(x - 2)**2)
hamiltonian = (np.diag(1 / dx**2 + well)
               - np.diag(np.full(300, 0.5 / dx**2), 1)
               - np.diag(np.full(300, 0.5 / dx**2), -1))
levels, states = np.linalg.eigh(hamiltonian)
moments = states.T @ (x * states[:, 0])
alpha_model = 2 * np.sum(moments[1:]**2 / (levels[1:] - levels[0]))
field_au = 0.002
plus = np.linalg.eigvalsh(hamiltonian + np.diag(field_au * x))[0]
minus = np.linalg.eigvalsh(hamiltonian - np.diag(field_au * x))[0]
assert abs((plus - minus) / (2 * field_au) / moments[0] - 1) < 1e-2
assert abs((2 * levels[0] - plus - minus) / field_au**2 / alpha_model - 1) < 1e-2

# ---------- Worked example ----------
print(f"temperature: {TEMPERATURE:.2f} K")
print(f"kT: {KT:.5f} eV")
print(f"kT ln10 per pH unit: {NERNST:.5f} eV")
print(f"potential vs RHE: {U_RHE:.2f} V")
print(f"potential of zero charge vs SHE: {PZC:.2f} V")
print(f"compact-layer thickness: {WIDTH:.2f} nm")
print(f"compact-layer relative permittivity: {EPS_REL_COMPACT:.1f}")
print(f"water relative permittivity: {EPS_REL_WATER:.1f}")
print(f"salt concentration: {SALT_MOLAR:.2f} mol/L")
print(f"dipole of adsorbed O2: {MU_O2:.3f} e nm")
print(f"dipole of adsorbed OOH: {MU_OOH:.3f} e nm")
print(f"compact capacitance: {EPS_C / WIDTH * CHARGE_UNIT:.2f} uF/cm2")
print(f"slope, one H+ and one e-: {abs(slopes[0]):.5f} eV/pH")
print(f"slope, electron only: {slopes[2]:.5f} eV/pH")
for ph in (PH_LOW, PH_HIGH):
    u = she_potential(ph)
    sigma = metal_charge(u - PZC)
    field = sigma / EPS_C
    print(f"pH {ph:.0f}: potential vs SHE: {u:.4f} V")
    print(f"pH {ph:.0f}: electron term -eU_SHE: {-u:.4f} eV")
    print(f"pH {ph:.0f}: proton term -kT ln10 pH: {-NERNST * ph:.4f} eV")
    print(f"pH {ph:.0f}: sum of both terms: {-u - NERNST * ph:.4f} eV")
    print(f"pH {ph:.0f}: metal charge: {sigma * CHARGE_UNIT:.3f} uC/cm2")
    print(f"pH {ph:.0f}: diffuse-layer drop: {diffuse_drop(sigma):.4f} V")
    print(f"pH {ph:.0f}: compact field: {10 * field:.3f} MV/cm")
    print(f"pH {ph:.0f}: O2 field energy: {-MU_O2 * field:.4f} eV")
    print(f"pH {ph:.0f}: extra electrons per O2: {-MU_O2 * capacitance(sigma) / EPS_C:.4f}")

shift_o2, shift_ooh = ph_shift(MU_O2), ph_shift(MU_OOH)
simple = MU_O2 * NERNST * (PH_HIGH - PH_LOW) / WIDTH
print(f"O2 shift, pH 1 to 13: {shift_o2:.4f} eV")
print(f"OOH shift, pH 1 to 13: {shift_ooh:.4f} eV")
print(f"O2-to-OOH step shift: {shift_ooh - shift_o2:.4f} eV")
print(f"O2 shift, compact layer only: {simple:.4f} eV")
print(f"O2 low-coverage population factor, dipole term only: {np.exp(-shift_o2 / KT):.1f}")
print(f"largest relative error vs numerical layer: {worst:.1e}")

# Rough estimates of neglected effects, and changed inputs. The lateral repulsion assumes
# that the ions do not respond; a conducting ion plane at the layer edge would nearly
# cancel it. The polarisation term is for a bare molecule in the mean compact field;
# the surrounding medium could change its size and even its sign.
field_low, field_high = compact_field(PH_LOW), compact_field(PH_HIGH)
polarisation = -0.5 * 4 * np.pi * EPS0 * ALPHA_VOLUME * (field_high**2 - field_low**2)
side = np.arange(-200, 201)
gx, gy = np.meshgrid(side, side)
radius = np.sqrt(gx**2 + gy**2)
inside = (radius > 0) & (radius <= 200)
lattice_sum = np.sum(radius[inside]**-3.0) + 2 * np.pi / 200
lateral = 2 * MU_O2**2 * lattice_sum * COVERAGE**1.5 / (4 * np.pi * EPS_C)
sigma_high = field_high * EPS_C
crowding = SALT_MOLAR * np.exp(abs(diffuse_drop(sigma_high)) / KT)
print(f"polarisability volume: {ALPHA_VOLUME:.4f} nm3")
print(f"polarisation term not included in O2 shift, bare molecule: {polarisation:.4f} eV")
print(f"finite coverage tried: {COVERAGE:.1f} per nm2")
print(f"zero-charge potential moved by coverage: {pzc_move:.4f} V")
print(f"O2 shift at that coverage: {ph_shift(MU_O2, pzc=PZC + pzc_move):.4f} eV")
print(f"lateral repulsion, unscreened by ions: {lateral:.4f} eV")
print(f"O2 shift, 0.4 nm layer: {ph_shift(MU_O2, width=0.4):.4f} eV")
print(f"O2 shift, pzc falling 10 mV/pH: {ph_shift(MU_O2, drift=-0.01):.4f} eV")
print(f"O2 shift at 333.15 K, salt and permittivities held fixed: {ph_shift(MU_O2, kt=K_B * 333.15):.4f} eV")
print(f"water dipole used: {WATER_DIPOLE:.3f} e nm")
print(f"water dipole energy / kT, pH 13: {WATER_DIPOLE * abs(field_high) / KT:.2f}")
print(f"counter-ions at layer edge, pH 13: {crowding:.2f} mol/L")
print("verified")
```

Output:

```
temperature: 298.15 K
kT: 0.02569 eV
kT ln10 per pH unit: 0.05916 eV
potential vs RHE: 0.60 V
potential of zero charge vs SHE: 0.50 V
compact-layer thickness: 0.30 nm
compact-layer relative permittivity: 6.0
water relative permittivity: 78.0
salt concentration: 0.10 mol/L
dipole of adsorbed O2: -0.050 e nm
dipole of adsorbed OOH: -0.010 e nm
compact capacitance: 17.71 uF/cm2
slope, one H+ and one e-: 0.00000 eV/pH
slope, electron only: -0.05916 eV/pH
pH 1: potential vs SHE: 0.5408 V
pH 1: electron term -eU_SHE: -0.5408 eV
pH 1: proton term -kT ln10 pH: -0.0592 eV
pH 1: sum of both terms: -0.6000 eV
pH 1: metal charge: 0.581 uC/cm2
pH 1: diffuse-layer drop: 0.0080 V
pH 1: compact field: 1.094 MV/cm
pH 1: O2 field energy: 0.0055 eV
pH 1: extra electrons per O2: 0.1341
pH 13: potential vs SHE: -0.1691 V
pH 13: electron term -eU_SHE: 0.1691 eV
pH 13: proton term -kT ln10 pH: -0.7691 eV
pH 13: sum of both terms: -0.6000 eV
pH 13: metal charge: -10.261 uC/cm2
pH 13: diffuse-layer drop: -0.0896 V
pH 13: compact field: -19.315 MV/cm
pH 13: O2 field energy: -0.0966 eV
pH 13: extra electrons per O2: 0.1538
O2 shift, pH 1 to 13: -0.1020 eV
OOH shift, pH 1 to 13: -0.0204 eV
O2-to-OOH step shift: 0.0816 eV
O2 shift, compact layer only: -0.1183 eV
O2 low-coverage population factor, dipole term only: 53.1
largest relative error vs numerical layer: 1.3e-06
polarisability volume: 0.0030 nm3
polarisation term not included in O2 shift, bare molecule: -0.0039 eV
finite coverage tried: 1.0 per nm2
zero-charge potential moved by coverage: 0.1508 V
O2 shift at that coverage: -0.1052 eV
lateral repulsion, unscreened by ions: 0.0108 eV
O2 shift, 0.4 nm layer: -0.0783 eV
O2 shift, pzc falling 10 mV/pH: -0.0837 eV
O2 shift at 333.15 K, salt and permittivities held fixed: -0.1137 eV
water dipole used: 0.040 e nm
water dipole energy / kT, pH 13: 3.01
counter-ions at layer edge, pH 13: 3.27 mol/L
verified
```
